# Ion flux at the foot of a slightly tapered reflecting wall

A calculation of how a trench deepens under directional etching must decide whether ions that glance off the side walls are a small correction or a separate source of floor flux, and how fine the floor mesh has to be near the corners. If the walls lean outward by a few degrees and reflect like mirrors, and the ions arrive with an angular spread much smaller than this tilt, the reflected ions nearly double the flux in a narrow strip at the foot of each wall. A mesh cell much wider than that strip hides the doubling in an average. Leaving out reflection removes it altogether.

Take a long trench, uniform along its length, so that the problem lies in its cross-section. The floor is the line \(z=0\), from \(x=0\) at the foot of the left wall to \(x=W\) at the foot of the right wall. Both walls are plane, have vertical height \(H\), and lean outward by an angle \(a\) from the vertical, so the trench is wider at the top. Ions arrive vertically with flux \(J\), counted as ions per unit time and per unit horizontal area. Each ion that meets a wall leaves specularly, without being lost, and flies straight between surfaces. Reflection at the floor is ignored, because an ion that reaches the floor has been counted.

A point of the left wall at height \(z\) has coordinates \((-z\tan a,\;z)\). The unit normal pointing into the trench, and the direction of a vertical ion, are

\[
\mathbf n=(\cos a,\ \sin a),\qquad \mathbf v=(0,\,-1).
\]

Specular reflection reverses the component of velocity along the normal and keeps the component along the surface. Subtracting the normal component twice does this:

\[
\mathbf v'=\mathbf v-2(\mathbf v\cdot\mathbf n)\,\mathbf n .
\]

Here \(\mathbf v\cdot\mathbf n=-\sin a\), which is negative because the ion approaches the wall. Therefore

\[
\mathbf v'=(2\sin a\cos a,\ -1+2\sin^2 a)=(\sin 2a,\ -\cos 2a).
\]

The reflected ion travels at \(2a\) from the vertical, away from the wall. It continues downward if \(\cos 2a>0\), that is, if \(a<45^\circ\). Beyond that tilt the first reflection sends it upward, and the result below does not apply.

While the ion falls from height \(z\) to the floor it moves sideways by \(z\tan 2a\). It started at \(-z\tan a\), so it lands at

\[
x=z\,(\tan 2a-\tan a).
\]

The bracket simplifies when the two tangents are put over a common denominator:

\[
\tan 2a-\tan a=\frac{\sin 2a\cos a-\cos 2a\sin a}{\cos 2a\cos a}
=\frac{\sin a}{\cos 2a\cos a}=\frac{\tan a}{\cos 2a}.
\]

The numerator is \(\sin(2a-a)\). Ions from the foot land at \(x=0\) and ions from the top land at the far edge of a strip of width

\[
w=\frac{H\tan a}{\cos 2a}.
\]

The flux follows from counting ions. A piece of wall of vertical extent \(dz\) covers a horizontal distance \(\tan a\,dz\), so per unit trench length it receives \(J\tan a\,dz\) ions per unit time. These land on a floor interval \(dx=(\tan a/\cos 2a)\,dz\). If \(J_{\rm add}\) is the flux they add there, conservation requires

\[
J_{\rm add}\,\frac{\tan a}{\cos 2a}\,dz=J\tan a\,dz ,
\]

and hence, for \(0<a<45^\circ\),

\[
J_{\rm add}=J\cos 2a,\qquad 0<x<w .
\]

The height \(z\) has dropped out, so the added flux is uniform across the strip. The direct flux \(J\) is still present, because a wall leaning outward does not shade the floor from vertical ions. The total in the strip is

\[
J_{\rm tot}=J\,(1+\cos 2a).
\]

The same result can be read from the beam itself. A plane mirror turns a parallel beam into another parallel beam with the same number of ions crossing unit area perpendicular to it. The floor is inclined by \(2a\) to the perpendicular plane of the reflected beam, which reduces the flux on it by \(\cos 2a\). The glancing incidence spreads the ions thinly over the wall, but the reflected beam is as dense as the incoming one.

For small \(a\) in radians, \(\cos 2a\simeq1-2a^2\) and \(w\simeq Ha\). The flux factor therefore approaches 2 as the wall becomes vertical, while the strip shrinks to nothing. The number of added ions per unit time and trench length,

\[
J_{\rm add}\,w=JH\tan a,
\]

also vanishes. There is no contradiction with a vertical wall, which vertical ions never strike: the doubling survives on an ever narrower strip. At larger tilt the strip broadens and the factor falls. For \(H=1000\) nm the values are

| \(a\) | \(J_{\rm tot}/J\) | \(w\) (nm) |
|---|---|---|
| 1° | 1.9994 | 17.5 |
| 3° | 1.9945 | 52.7 |
| 10° | 1.9397 | 187.6 |
| 20° | 1.7660 | 475.1 |
| 30° | 1.5000 | 1154.7 |

The table assumes a floor wide enough for each strip. An ion bound for a landing point \(x\le W\) cannot meet the right wall on the way, because that wall stands at \(W+z\tan a\), to the right of every point of the path. An ion bound for \(x>W\) must meet it first. The condition for a single wall reflection is therefore \(W\ge w\). If also \(W\ge2w\), the strips of the two walls do not overlap. Between these limits, \(w<W<2w\), they overlap for \(W-w<x<w\), and the flux there is \(J(1+2\cos 2a)\). With \(a=3^\circ\) and \(W=1.5w\), counting traced rays in the overlap gave \(2.9891J\), in agreement with this nearly threefold value.

The average over the floor needs no knowledge of the strips. The mouth has width \(W+2H\tan a\), and when \(W\ge w\) every ion that enters reaches the floor after at most one reflection. Thus

\[
\frac{\langle J_{\rm tot}\rangle}{J}=1+\frac{2H\tan a}{W}.
\]

A mesh that treats half of the floor as one cell returns this average and misses both the peak at the wall and the lower flux in the centre.

Consider a trench in SiO2 under Ar\(^+\) ions, with \(H=1000\) nm, \(W=200\) nm, \(a=3^\circ\), ion energy \(E=1000\) eV and \(J=1.00\times10^{16}\ \mathrm{cm^{-2}\,s^{-1}}\). The overhang of each wall is \(H\tan a=52.41\) nm, so

\[
w=\frac{52.41\ \mathrm{nm}}{0.9945}=52.70\ \mathrm{nm}.
\]

Two strips fit on the floor, with \(200-2\times52.70=94.6\) nm between them. In each strip the reflected ions add \(0.9945J\), and the total is

\[
J_{\rm tot}=1.9945\times10^{16}\ \mathrm{cm^{-2}\,s^{-1}}.
\]

The central part receives \(J\). The floor average is \(1+2\times52.41/200=1.524\) times \(J\). A ray tracer that used straight flight, the wall planes and the vector mirror law, and allowed repeated wall hits, gave \(1.9945J\) in the strip and \(1.0000J\) in the centre.

Real ions are not perfectly parallel. Let \(t\) be the angle of an incoming ion from the vertical in the plane of the cross-section, positive when it moves away from the left wall. Its direction is \((\sin t,-\cos t)\), and

\[
\mathbf v\cdot\mathbf n=\sin t\cos a-\cos t\sin a=-\sin(a-t).
\]

It can strike the left wall if \(t<a\). The mirror law gives the two components

\[
\begin{aligned}
v'_x&=\sin t+2\sin(a-t)\cos a=\sin(2a-t),\\
v'_z&=-\cos t+2\sin(a-t)\sin a=-\cos(2a-t),
\end{aligned}
\]

where the products were expanded as \(2\sin(a-t)\cos a=\sin(2a-t)-\sin t\) and \(2\sin(a-t)\sin a=\cos t-\cos(2a-t)\). The reflected angle is \(2a-t\), which must be below \(90^\circ\) for the ion to go down.

To count these ions, follow the incoming path back to a fixed horizontal plane at height \(z_0\). An ion that strikes the wall at height \(z\) crossed that plane at

\[
x_0=-z\tan a-(z_0-z)\tan t .
\]

A wall piece \(dz\) therefore intercepts a horizontal width \(|dx_0|=(\tan a-\tan t)\,dz\). The reflected ions land at \(x=z[\tan(2a-t)-\tan a]\). If \(J_t\) is the flux of this beam through a horizontal plane, the ratio of the two widths gives

\[
\frac{J_{{\rm add},t}}{J_t}=\frac{\tan a-\tan t}{\tan(2a-t)-\tan a}
=\frac{\sin(a-t)/(\cos a\cos t)}{\sin(a-t)/[\cos(2a-t)\cos a]}
=\frac{\cos(2a-t)}{\cos t}.
\]

Setting \(t=0\) recovers \(\cos2a\). For small angles the ratio is again close to one, but the edge of the strip now lies at \(H[\tan(2a-t)-\tan a]\simeq H(a-t)\). Different directions thus produce strips of different width, and the edge is blurred.

Suppose the transverse velocity is Maxwellian with temperature \(T\), while the vertical speed is \(\sqrt{2E/m}\) for ion mass \(m\). One transverse velocity component has variance \(kT/m\). Since \(t\simeq v_x/|v_z|\), the angle is nearly Gaussian with standard deviation

\[
s=\sqrt{\frac{kT/m}{2E/m}}=\sqrt{\frac{kT}{2E}} .
\]

Two contributions must be added at a floor point \(x\). The direct path, traced upward, is at \(x-z\tan t\) at height \(z\). It clears the left wall if \(x-z\tan t>-z\tan a\) for all heights up to \(H\). The strictest case is \(z=H\), which for small angles gives \(t<a+x/H\). A reflected ion reaches \(x\) if the strip for its direction extends that far, which requires \(t<a-x/H\). Writing \(\Phi\) for the cumulative normal distribution, we find to leading order in small angles

\[
\frac{J_{\rm tot}(x)}{J}=\Phi\!\left(\frac{a+x/H}{s}\right)+\Phi\!\left(\frac{a-x/H}{s}\right).
\]

This neglects shading and reflection by the opposite wall, which is justified near the left foot when \(W/H\) is much larger than \(a\) and \(s\) and the opposite strip is out of reach.

At the foot the sum becomes \(2\Phi(a/s)\). This replaces the bare statement that a small tilt doubles the flux: the tilt must be small compared with a radian but large compared with the angular spread. The factor is 1.383 for \(a/s=0.5\), 1.683 for \(a/s=1\), 1.954 for \(a/s=2\) and 1.997 for \(a/s=3\). These values are for a wide floor and the limit of small angles; at \(a=3^\circ\) the finite angles lower them by 0.005 to 0.008. In a narrow trench with a broad angular spread the opposite wall also matters: for \(a=3^\circ\), \(H=1000\) nm, \(W=200\) nm and \(a/s=0.5\), the factor is about 1.5. For a vertical wall, \(\Phi(u)+\Phi(-u)=1\) at every \(x\). The wall then blocks some direct ions and its reflections replace them in equal number, so a perfect vertical mirror produces no excess. In a traced trench with \(H=1000\) nm, \(W=200\) nm and the spread of the example, the flux 1 nm from a vertical wall was indeed \(1.000J\).

For the example take \(kT=0.10\) eV, and assume that the ions cross the plasma sheath, the region above the trench that accelerates them, without gas collisions. Then \(s=\sqrt{0.10/2000}\) rad, or \(0.405^\circ\), and \(a/s=7.40\). The doubling at the foot is safe, while the edge is smeared over a length of about \(Hs=7.07\) nm. Ray tracing over the Gaussian distribution gave \(1.993J\) at 25 nm, \(1.852J\) at 45 nm, \(1.541J\) at 52 nm and \(1.151J\) at 60 nm. The formula gives 2.000, 1.851, 1.520 and 1.140. The traced values carry a sampling error of up to about \(0.005J\), because the numbers of rays and angles are finite. The largest difference among these points, \(0.021J\), is at the edge. There the small-angle form places the edge at \(Ha=52.36\) nm instead of 52.70 nm. The profile falls by about \(0.4/7.07=0.056\) per nm at that point, so this shift of 0.34 nm raises the flux by about \(0.019J\). The factor \(\cos(2a-t)/\cos t\), which the small-angle form sets to one, lowers it by about \(0.003J\). The remaining \(0.005J\) is sampling error.

The reflection itself may be imperfect. If a fraction \(R\) of the ions survives and still leaves specularly, the count of reflected ions is multiplied by \(R\):

\[
J_{\rm tot}=J(1+R\cos 2a).
\]

For a trial value \(R=0.8\) this is \(1.796J\). The value is a measure of sensitivity, not a calculated reflection probability for SiO2.

The exit angle can also change. Let a vertical ion leave at an angle \(b\) from the wall surface, so that it travels at \(a+b\) from the vertical. The landing point is now

\[
x=z[\tan(a+b)-\tan a]=z\,\frac{\sin b}{\cos(a+b)\cos a},
\]

and dividing the intercepted width \(\tan a\,dz\) by \(dx\) gives

\[
J_{\rm add}=J\,\frac{\sin a\,\cos(a+b)}{\sin b}.
\]

A steeper exit, \(b>a\), spreads the same ions over a wider strip and lowers the flux.

One cause of such a change is the attraction of an ion to its image charge in the wall. For dielectric constant \(\epsilon\), an ion at distance \(r\) sees an image of magnitude \(e(\epsilon-1)/(\epsilon+1)\) at distance \(2r\). Integrating the attractive force from infinity to a distance \(d\) gives the energy gained,

\[
U=\frac{\epsilon-1}{\epsilon+1}\int_d^\infty\frac{e^2}{4\pi\epsilon_0(2r)^2}\,dr
=\frac{\epsilon-1}{\epsilon+1}\,\frac{e^2}{16\pi\epsilon_0 d}.
\]

If the ion stays charged, it returns this energy as it leaves, and the reflection remains specular in this model. If it is neutralized at distance \(d\), it keeps the energy in its motion normal to the wall. The normal energy rises from \(E\sin^2a\) to \(E\sin^2a+U\), while the tangential energy stays at \(E\cos^2a\), so

\[
\tan b=\frac{\sqrt{\sin^2a+U/E}}{\cos a}.
\]

With a fast electronic dielectric constant of 2.1 and \(d=0.3\) nm, both rough, \(U=0.426\) eV. This is small beside \(E\), but not beside the normal energy of 2.739 eV. The exit angle becomes \(3.224^\circ\), the added flux falls to \(0.925J\), and the strip widens to 56.66 nm. With \(d=0.2\) or 0.4 nm the added flux would be \(0.895J\) or \(0.941J\), so these digits describe the trial values and not a real wall. The particle is then a fast neutral, so what is nearly doubled is the flux of energetic particles, not the electric current.

Momentum transfer to the wall costs energy. Turning an ion of momentum \(p\) through a small angle \(\theta\) gives a target atom of mass \(M\) a momentum close to \(p\theta\). The recoil energy is \((p\theta)^2/2M\), and the fractional loss is

\[
\frac{\Delta E}{E}\simeq\frac{(p\theta)^2/2M}{p^2/2m}=\frac{m}{M}\theta^2 .
\]

For one Ar collision with a free O atom that produces the whole turn \(\theta=2a=6^\circ\), solving the conservation laws gives a loss of 2.75%. Ten equal deflections share the turn and lose 0.27% in total, since each loss scales as the square of its angle. Electronic losses are not included. On these estimates the reflected particles arrive with nearly their full energy.

The shape of the wall matters more. If the local slope at the top is \(4^\circ\) instead of \(3^\circ\), the reflected angle changes from \(6^\circ\) to \(8^\circ\), and the landing point moves by

\[
H(\tan 8^\circ-\tan 6^\circ)=35.4\ \mathrm{nm}.
\]

This is two thirds of the strip width. Slope variations of one degree would therefore destroy the sharp, uniform strip, even if every ion still reached the floor.

Charging of the insulating walls can also steer the ions. A uniform cross field \(F\) acts for the transit time \(H/v\), where \(v=\sqrt{2E/m}\), and gives a transverse velocity \(eFH/(mv)\). The turning angle \(\alpha\) at the floor satisfies

\[
\tan\alpha=\frac{eFH}{mv^2}=\frac{eFH}{2E}.
\]

A turn equal to the wall tilt needs \(F=2E\tan a/(eH)=1.048\) MV/cm, or 21.0 V across the 200 nm floor width. A tenth of that voltage turns the ions by about a tenth of the tilt. This estimate holds only for a uniform field. Even at 21.0 V the ion drifts sideways by only about 26 nm and so crosses about 2.8 V, close to its normal energy \(E\sin^2a=2.74\) eV. A potential concentrated near the wall therefore matters at a few volts: a repulsive 3 V that decays exponentially over 5 nm from the wall turns the ion back before it touches, and moves the landing point of an ion entering 25 nm from the wall from 27.5 nm to about 15 nm. Gas collisions inside the trench are much less important: at 20 mTorr and 300 K, with a cross section of 0.5 nm\(^2\), the mean free path is 3.11 mm, and the chance of a collision over the trench height is about \(3\times10^{-4}\).

The sheath above the trench is a different matter. For a steady voltage of 1000 V and the ion flux of the example, the Child law for a collisionless sheath gives a thickness of about 4.1 mm. At 20 mTorr only about a quarter of the ions would cross that distance without a collision. The others arrive with lower energies and a changed angular distribution. The single energy and the Gaussian spread used above therefore belong to a pressure of a few mTorr or less: at 2 mTorr, with the same thickness and cross section, about 88% of the ions cross freely. The single energy also assumes a steady sheath voltage. An insulator such as SiO2 is usually biased at radio frequency, and the oscillating voltage can spread the ion energies by hundreds of eV even without collisions. At 20 mTorr the energy and angular distributions behind the sheath must be measured or calculated first.

The chosen energy, flux, pressure and micrometre depth are rough values within the range of plasma etching of dielectrics, where the aspect ratio \(H/W=5\) is modest. Real processes for SiO2 commonly use reactive fluorocarbon gases as well as argon, and their walls may carry a deposited film. The walls of a real trench need not be smooth, lossless, uncharged mirrors. For the trial values above, the strip total moves from \(1.99J\) to \(1.80J\) with \(R=0.8\), or to about \(1.9J\) with the image effect alone; roughness and charging can redistribute it further. Nor does doubled particle flux by itself mean doubled etch rate. That step requires a rate proportional to the flux of energetic particles, a similar yield per particle at \(0^\circ\) and \(6^\circ\) incidence, and no limit from the supply of reactive neutrals. Even then it describes the initial rate on a flat floor, because a groove at the foot changes the geometry assumed here.

For a profile calculation under these conditions, the floor mesh near the wall should resolve \(w\simeq Ha\), and resolve \(Hs\) too if the shape of the edge matters. If \(a\) is comparable with \(s\), the incoming angular distribution must be included before any enhancement is assigned to the corner.

## Calculated quantities

```
wall height H = 1000 nm, floor width W = 200 nm
wall tilt a = 3.0 deg
ion flux J = 1.00e+16 cm^-2 s^-1
ion energy E = 1000 eV
wall overhang H tan(a) = 52.41 nm
reflected angle 2a = 6.0 deg
strip width w = 52.70 nm
floor between the strips = 94.61 nm
added flux / J = cos(2a) = 0.9945
total flux / J, formula = 1.9945
total flux / J, ray tracer = 1.9945
centre flux / J, ray tracer = 1.0000
added flux = 9.945e+15 cm^-2 s^-1
total flux = 1.995e+16 cm^-2 s^-1
floor mean flux / J = 1.5241
overlap flux / J at W = 1.5 w, tracer = 2.9891
a = 1 deg: total/J = 1.9994, w = 17.5 nm
a = 3 deg: total/J = 1.9945, w = 52.7 nm
a = 10 deg: total/J = 1.9397, w = 187.6 nm
a = 20 deg: total/J = 1.7660, w = 475.1 nm
a = 30 deg: total/J = 1.5000, w = 1154.7 nm
transverse ion temperature kT = 0.10 eV
angular spread s = 0.405 deg, a/s = 7.40
edge blur H s = 7.07 nm
x = 1 nm: total/J with spread, tracer = 1.996, formula = 2.000
x = 25 nm: total/J with spread, tracer = 1.993, formula = 2.000
x = 45 nm: total/J with spread, tracer = 1.852, formula = 1.851
x = 52 nm: total/J with spread, tracer = 1.541, formula = 1.520
x = 60 nm: total/J with spread, tracer = 1.151, formula = 1.140
x = 80 nm: total/J with spread, tracer = 0.998, formula = 1.000
vertical wall, x = 1 nm: total/J, tracer = 1.000
a = s, x = 1 nm: total/J, tracer = 1.676
a/s = 0.5: total/J at foot = 1.383
a/s = 1: total/J at foot = 1.683
a/s = 2: total/J at foot = 1.954
a/s = 3: total/J at foot = 1.997
survival R = 0.8: total/J = 1.796
SiO2 fast dielectric constant = 2.1
neutralization distance = 0.3 nm
image energy U = 0.426 eV
normal energy E sin^2(a) = 2.739 eV
exit angle b = 3.224 deg
added flux / J with image effect = 0.925
strip width with image effect = 56.66 nm
energy loss, one Ar-O collision = 2.75 %
energy loss, ten equal collisions = 0.27 %
landing shift, 1 deg local slope at top = 35.4 nm
cross field turning ion by a = 1.048 MV/cm
same field across floor width = 21.0 V
gas: 20 mTorr, 300 K, cross section 0.5 nm^2
gas mean free path = 3.11 mm
collision probability over H = 3.2e-04
```
